# Cellular DMFT on a superlattice and the causality of its hybridization matrix: a numerical check

```python
"""
Cellular DMFT: hybridization matrix of a cluster embedded in a superlattice.

Result under test, for Im z > 0 and a causal cluster self-energy Sigma(z):
  G(z)     = average over K of [z + mu - t(K) - Sigma(z)]^-1
  Delta(z) = z + mu - t_c - Sigma(z) - G(z)^-1
is causal: -Im Delta is positive semidefinite, Im X = (X - X^dagger)/(2i),
and Delta is the Stieltjes transform of a positive matrix measure whose total
weight is the K average of (t(K) - t_c)^2.
Symbols: K superlattice momentum, t(K) hopping matrix between cluster sites,
t_c its average (hopping inside a cluster), mu chemical potential,
U on-site repulsion. Energies are in units of the hopping t.
"""
import numpy as np
from scipy.linalg import eigh
from scipy.optimize import minimize_scalar

inv = np.linalg.inv


def dagger(x):
    return np.conj(np.swapaxes(x, -1, -2))


def im_part(x):
    return (x - dagger(x)) / 2j


def embed(z, sigma, t_super, mu=0.0):
    """Return Delta, G, G_K and A = z + mu - t_c - Sigma for an array z."""
    t_c = t_super.mean(axis=0)
    a = (z[:, None, None] + mu) * np.eye(len(t_c)) - t_c - sigma
    g_k = inv(a[:, None] - (t_super - t_c)[None])
    g = g_k.mean(axis=1)
    return a - inv(g), g, g_k, a


def square_form(g, g_k, a):
    """K average of (F-1)^dagger (Im A) (F-1), with F = G_K G^-1."""
    d = g_k @ inv(g)[:, None] - np.eye(g.shape[-1])
    return (dagger(d) @ im_part(a)[:, None] @ d).mean(axis=1)


# ---------- two-dimensional lattice of 2x2 plaquettes, random causal Sigma
cells, t_nn, t_diag = 4, 1.0, -0.3
width = 2 * cells


def site_index(x, y):
    x, y = x % width, y % width
    return 4 * ((x // 2) * cells + y // 2) + 2 * (x % 2) + y % 2


ham = np.zeros((width**2, width**2))
for x in range(width):
    for y in range(width):
        for dx, dy in [(1, 0), (-1, 0), (0, 1), (0, -1)]:
            ham[site_index(x + dx, y + dy), site_index(x, y)] -= t_nn
        for dx, dy in [(1, 1), (-1, 1), (1, -1), (-1, -1)]:
            ham[site_index(x + dx, y + dy), site_index(x, y)] -= t_diag

blocks = ham[:, :4].reshape(cells, cells, 4, 4)
momenta = 2 * np.pi * np.arange(cells) / cells
phase = np.exp(-1j * np.outer(momenta, np.arange(cells)))
t_plaq = np.einsum('pX,qY,XYij->pqij', phase, phase, blocks).reshape(-1, 4, 4)
assert np.allclose(t_plaq.mean(axis=0), ham[:4, :4], atol=1e-12)

rng = np.random.default_rng(7)
vec = rng.normal(size=(5, 4)) + 1j * rng.normal(size=(5, 4))
pole = np.array([-3.0, -1.2, 0.1, 1.5, 2.8])
static = rng.normal(size=(4, 4))
static = 0.2 * (static + static.T)


def sigma_random(z):
    return static + 0.3 * np.einsum('zp,pi,pj->zij',
                                    1 / (z[:, None] - pole), vec, vec.conj())


z_test = np.array([0.3 + 0.2j, -1.7 + 0.5j, 2.5 + 0.1j, 1.0j])
sig = sigma_random(z_test)
delta, g_loc, g_k, a_mat = embed(z_test, sig, t_plaq)
cavity_error = 0.0
for n, z in enumerate(z_test):
    b = z * np.eye(width**2) - ham - np.kron(np.eye(cells**2), sig[n])
    assert np.allclose(inv(b)[:4, :4], g_loc[n], atol=1e-9)
    cavity = ham[:4, 4:] @ inv(b[4:, 4:]) @ ham[4:, :4]
    cavity_error = max(cavity_error, abs(cavity - delta[n]).max())
assert cavity_error < 1e-8

omega = np.linspace(-8, 8, 401)
z_line = omega + 0.05j
delta, g_loc, g_k, a_mat = embed(z_line, sigma_random(z_line), t_plaq)
square_error = abs(square_form(g_loc, g_k, a_mat) + im_part(delta)).max()
min_eig_plaq = np.linalg.eigvalsh(-im_part(delta)).min()
assert square_error < 1e-7
assert min_eig_plaq > -1e-9

# spectral integral on a shifted line, variable omega = 4 tan(theta)
shift, n_theta = 0.3, 2000
theta = (np.arange(n_theta) + 0.5) * np.pi / n_theta - np.pi / 2
w_quad = 4 * np.tan(theta)
dw = 4 / np.cos(theta)**2 * np.pi / n_theta
z_quad = w_quad + 1j * shift
gamma = -im_part(embed(z_quad, sigma_random(z_quad), t_plaq)[0]) / np.pi
weight_quad = np.einsum('w,wij->ij', dw, gamma)
dev = t_plaq - t_plaq.mean(axis=0)
weight_plaq = (dev @ dev).mean(axis=0)
weight_error = abs(weight_quad - weight_plaq).max()
assert weight_error < 1e-5
z_out = 0.7 + 1.0j
rebuilt = np.einsum('w,wij->ij', dw / (z_out - w_quad), gamma)
z_up = np.array([z_out + 1j * shift])
direct = embed(z_up, sigma_random(z_up), t_plaq)[0][0]
rebuild_error = abs(rebuilt - direct).max()
assert rebuild_error < 1e-6

# ---------- two momenta, K-dependent causal self-energy: causality is lost
z0, level, strength = 0.1j, np.array([1.0, -1.0]), np.array([3.0, 0.0])
sigma_k = strength / (z0 + 1j)
inv_gk = z0 - level - sigma_k
delta_bad = inv_gk.mean() - 1 / np.mean(1 / inv_gk)
closed = (inv_gk[0] - inv_gk[1])**2 / (2 * inv_gk.sum())
assert np.all(sigma_k.imag <= 0) and abs(delta_bad - closed) < 1e-12
assert delta_bad.imag > 0

# ---------- exact diagonalization: 2 cluster sites + 4 bath levels
N_ORB = 6
states = {n: [m for m in range(2**N_ORB) if bin(m).count('1') == n]
          for n in range(1, 5)}
create = {}
for n in (1, 2, 3):
    position = {m: k for k, m in enumerate(states[n + 1])}
    create[n] = np.zeros((N_ORB, len(states[n + 1]), len(states[n])))
    for k, m in enumerate(states[n]):
        for a in range(N_ORB):
            if not (m >> a) & 1:
                sign = (-1)**bin(m & ((1 << a) - 1)).count('1')
                create[n][a, position[m | (1 << a)], k] = sign
occupied = {n: np.array([[(m >> i) & 1 for m in states[n]] for i in (0, 1)],
                        dtype=float) for n in (2, 3, 4)}


def one_body(h, n):
    c = create[n - 1]
    return np.einsum('ab,aij,bkj->ik', h, c, c, optimize=True)


def many_body(h, u, n_up, n_dn):
    k_up, k_dn = one_body(h, n_up), one_body(h, n_dn)
    double = np.einsum('ia,ib->ab', occupied[n_up], occupied[n_dn]).ravel()
    return (np.kron(k_up, np.eye(len(k_dn))) + np.kron(np.eye(len(k_up)), k_dn)
            + u * np.diag(double))


def impurity(eps, v, t, mu):
    h = np.diag([-mu, -mu, eps, -eps, eps, -eps]).astype(float)
    h[0, 1] = h[1, 0] = -t
    for site, bath in [(0, 2), (0, 3), (1, 4), (1, 5)]:
        h[site, bath] = h[bath, site] = v
    return h


def solve(h, u):
    """Poles and amplitudes of G for all orbitals, and double occupancy."""
    e, vecs = eigh(many_body(h, u, 3, 3), subset_by_index=[0, 1])
    assert e[1] - e[0] > 1e-4
    psi = vecs[:, 0].reshape(len(states[3]), -1)
    e_add, v_add = eigh(many_body(h, u, 4, 3))
    e_rem, v_rem = eigh(many_body(h, u, 2, 3))
    assert e_add[0] > e[0] and e_rem[0] > e[0]
    added = np.array([(c @ psi).ravel() for c in create[3]]) @ v_add
    removed = np.array([(c.T @ psi).ravel() for c in create[2]]) @ v_rem
    poles = np.concatenate([e_add - e[0], e[0] - e_rem])
    double = np.einsum('ia,ib,ab->', occupied[3], occupied[3], psi**2) / 2
    return poles, np.hstack([added, removed]), double


def green_and_sigma(z, h, poles, amp):
    g = (amp[None] / (z[:, None, None] - poles)) @ amp.T
    return g, z[:, None, None] * np.eye(N_ORB) - h - inv(g)


t, U = 1.0, 4.0
mu = U / 2
V = t / np.sqrt(2)

# isolated dimer against its closed form
double_dimer = solve(impurity(1.0, 0.0, t, mu), U)[2]
assert abs(double_dimer - 0.25 * (1 - U / np.sqrt(U**2 + 16 * t**2))) < 1e-9

# weak coupling: Sigma from second-order skeleton with cluster propagators
u_weak, z_weak = 0.05, np.array([2.0j])
h_weak = impurity(1.0, V, t, u_weak / 2)
p_w, a_w, _ = solve(h_weak, u_weak)
sig_weak = green_and_sigma(z_weak, h_weak, p_w, a_w)[1][0, :2, :2]
sig_weak = sig_weak - u_weak / 2 * np.eye(2)
e0, phi = np.linalg.eigh(impurity(1.0, V, t, 0.0))
pair = np.einsum('ia,ja->aij', phi[:2], phi[:2])
second = np.zeros((2, 2), complex)
for p, q in [(np.where(e0 > 0)[0], np.where(e0 < 0)[0]),
             (np.where(e0 < 0)[0], np.where(e0 > 0)[0])]:
    for a in p:
        for b in p:
            for c in q:
                second += (u_weak**2 * pair[a] * pair[b] * pair[c]
                           / (z_weak[0] - e0[a] - e0[b] + e0[c]))
skeleton_error = abs(sig_weak - second).max() / abs(second).max()
assert skeleton_error < 0.01

# ---------- self-consistent chain with two-site clusters
n_k = 256
k_chain = 2 * np.pi * np.arange(n_k) / n_k
t_chain = np.zeros((n_k, 2, 2), complex)
t_chain[:, 0, 1] = -t * (1 + np.exp(-1j * k_chain))
t_chain[:, 1, 0] = t_chain[:, 0, 1].conj()
dev = t_chain - t_chain.mean(axis=0)
weight_chain = (dev @ dev).mean(axis=0).real
assert np.allclose(weight_chain, 2 * V**2 * np.eye(2), atol=1e-12)

beta_grid, n_freq = 50.0, 80
freq = (2 * np.arange(n_freq) + 1) * np.pi / beta_grid
eps, change, iteration = 1.0, 1.0, 0
while change > 1e-6 and iteration < 60:
    h_imp = impurity(eps, V, t, mu)
    poles, amp, double_cdmft = solve(h_imp, U)
    g_imp, sig_full = green_and_sigma(1j * freq, h_imp, poles, amp)
    delta_m, g_m, _, _ = embed(1j * freq, sig_full[:, :2, :2], t_chain, mu)

    def misfit(x):
        model = 2 * V**2 * 1j * freq / (-freq**2 - x**2)
        return np.sum(abs(delta_m[:, 0, 0] - model)**2 / freq)

    best = minimize_scalar(misfit, bounds=(0.01, 6.0), method='bounded',
                           options={'xatol': 1e-9}).x
    change = abs(best - eps)
    iteration += 1
    if change > 1e-6:
        eps = 0.3 * eps + 0.7 * best
assert change <= 1e-6
mismatch = abs(g_imp[:, :2, :2] - g_m).max()

# impurity self-energy: confined to the cluster, causal, weight U^2/4
z_real = np.linspace(-8, 8, 321) + 0.1j
sig_real = green_and_sigma(z_real, h_imp, poles, amp)[1]
bath_leak = max(abs(sig_real[:, 2:, :]).max(), abs(sig_real[:, :, 2:]).max())
assert bath_leak < 1e-7
min_eig_sigma = np.linalg.eigvalsh(-im_part(sig_real[:, :2, :2])).min()
assert min_eig_sigma > -1e-8
z_big = np.array([500.0j])
sig_big = green_and_sigma(z_big, h_imp, poles, amp)[1][0, :2, :2]
sigma_weight = (z_big[0] * (sig_big - U / 2 * np.eye(2))).real
assert np.allclose(sigma_weight, U**2 / 4 * np.eye(2), atol=2e-3)

# causal hybridization of the converged chain
d_real, g_real, gk_real, a_real = embed(z_real, sig_real[:, :2, :2],
                                        t_chain, mu)
assert abs(square_form(g_real, gk_real, a_real) + im_part(d_real)).max() < 1e-7
gamma_chain = -im_part(d_real) / np.pi
min_eig_chain = np.linalg.eigvalsh(gamma_chain).min()
assert min_eig_chain > -1e-9

# z = i t: half-chain recursion as an independent road to Delta
z_one = np.array([1.0j])
g_one_imp, s_one = green_and_sigma(z_one, h_imp, poles, amp)
s_one = s_one[:, :2, :2]
d_one, g_one, _, a_one = embed(z_one, s_one, t_chain, mu)
surface = -0.5j
for _ in range(500):
    surface = inv(a_one[0] - np.diag([0, t**2 * surface]))[0, 0]
recursion_error = abs(d_one[0] - t**2 * surface * np.eye(2)).max()
assert recursion_error < 1e-8
g_inv = inv(g_one[0])
bath_one = 2 * V**2 * z_one[0] / (z_one[0]**2 - eps**2)

print("PLAQUETTE LATTICE, random causal self-energy (energies in t)")
print(f"superlattice cells: {cells**2}, diagonal hopping t' = {t_diag}")
print(f"cavity formula, largest deviation: {cavity_error:.1e} t")
print(f"square identity, largest deviation: {square_error:.1e} t")
print(f"smallest eigenvalue of -Im Delta: {min_eig_plaq:.3e} t")
print(f"weight matrix, diagonal element: {weight_plaq[0, 0].real:.4f} t^2")
print(f"weight matrix, element 12: {weight_plaq[0, 1].real:.4f} t^2")
print(f"weight by quadrature, deviation: {weight_error:.1e} t^2")
print(f"Delta rebuilt from spectrum, deviation: {rebuild_error:.1e} t")
print("TWO MOMENTA, K-dependent self-energy, z = 0.1 i")
print(f"Sigma_1 = {sigma_k[0]:.4f}, Sigma_2 = {sigma_k[1]:.4f}")
print(f"Delta = {delta_bad:.4f} (positive imaginary part)")
print("HUBBARD CHAIN, two-site clusters, half filling")
print(f"t = {t:.1f}, U = {U:.1f} t, mu = {mu:.1f} t, K points = {n_k}")
print(f"fit grid: {n_freq} points, {freq[0]:.4f} to {freq[-1]:.4f} t")
print(f"second-order skeleton at U = {u_weak} t, relative deviation: "
      f"{skeleton_error:.1e}")
print(f"iterations: {iteration}")
print(f"bath energy eps: {eps:.4f} t")
print(f"bath coupling V: {V:.4f} t")
print(f"weight of Delta_11: {weight_chain[0, 0]:.4f} t^2")
print(f"self-energy weight, site 1: {sigma_weight[0, 0]:.3f} t^2")
print(f"largest self-energy element on bath: {bath_leak:.1e} t")
print(f"smallest eigenvalue of -Im Sigma: {min_eig_sigma:.3e} t")
print("values at z = i t:")
print(f"  Sigma_11 - U/2 = {s_one[0, 0, 0] - U / 2:.4f} t")
print(f"  Sigma_12 = {s_one[0, 0, 1]:.4f} t")
print(f"  A_11 = {a_one[0, 0, 0]:.4f} t, A_12 = {a_one[0, 0, 1]:.4f} t")
print(f"  G_11 = {g_one[0, 0, 0]:.4f} /t, G_12 = {g_one[0, 0, 1]:.4f} /t")
print(f"  (G^-1)_11 = {g_inv[0, 0]:.4f} t, (G^-1)_12 = {g_inv[0, 1]:.4f} t")
print(f"  Delta_11 = {d_one[0, 0, 0]:.4f} t")
print(f"  |Delta_12| = {abs(d_one[0, 0, 1]):.1e} t")
print(f"  two-level bath Delta_11 = {bath_one:.4f} t")
print(f"  impurity G_11 = {g_one_imp[0, 0, 0]:.4f} /t, "
      f"G_12 = {g_one_imp[0, 0, 1]:.4f} /t")
print(f"  half-chain recursion, deviation: {recursion_error:.1e} t")
print("spectral density of Delta_11, broadening 0.1 t:")
for w in (0.0, 1.0, 2.0, 3.0, 4.0):
    k = np.argmin(abs(z_real.real - w))
    print(f"  omega = {w:.1f} t: {gamma_chain[k, 0, 0].real:.4f} t")
print(f"smallest eigenvalue of this density: {min_eig_chain:.3e} t")
print(f"largest |G_imp - G| on fit grid: {mismatch:.4f} /t")
print(f"double occupancy, CDMFT: {double_cdmft:.4f} per site")
print(f"double occupancy, isolated dimer: {double_dimer:.4f} per site")
print("all tests passed")
```

Printed output:

```
PLAQUETTE LATTICE, random causal self-energy (energies in t)
superlattice cells: 16, diagonal hopping t' = -0.3
cavity formula, largest deviation: 2.8e-15 t
square identity, largest deviation: 1.5e-13 t
smallest eigenvalue of -Im Delta: 1.117e-03 t
weight matrix, diagonal element: 2.2700 t^2
weight matrix, element 12: -0.6000 t^2
weight by quadrature, deviation: 2.0e-12 t^2
Delta rebuilt from spectrum, deviation: 2.8e-15 t
TWO MOMENTA, K-dependent self-energy, z = 0.1 i
Sigma_1 = 0.0000-2.7273j, Sigma_2 = 0.0000+0.0000j
Delta = -1.8634+0.5872j (positive imaginary part)
HUBBARD CHAIN, two-site clusters, half filling
t = 1.0, U = 4.0 t, mu = 2.0 t, K points = 256
fit grid: 80 points, 0.0628 to 9.9903 t
second-order skeleton at U = 0.05 t, relative deviation: 2.4e-05
iterations: 22
bath energy eps: 1.4104 t
bath coupling V: 0.7071 t
weight of Delta_11: 1.0000 t^2
self-energy weight, site 1: 4.000 t^2
largest self-energy element on bath: 8.1e-14 t
smallest eigenvalue of -Im Sigma: 2.386e-02 t
values at z = i t:
  Sigma_11 - U/2 = 0.0000-0.3854j t
  Sigma_12 = -0.7239+0.0000j t
  A_11 = -0.0000+1.3854j t, A_12 = 1.7239-0.0000j t
  G_11 = 0.0000-0.2900j /t, G_12 = 0.2932-0.0000j /t
  (G^-1)_11 = -0.0000+1.7050j t, (G^-1)_12 = 1.7239-0.0000j t
  Delta_11 = -0.0000-0.3197j t
  |Delta_12| = 4.5e-16 t
  two-level bath Delta_11 = -0.0000-0.3345j t
  impurity G_11 = 0.0000-0.2900j /t, G_12 = 0.2907-0.0000j /t
  half-chain recursion, deviation: 2.3e-15 t
spectral density of Delta_11, broadening 0.1 t:
  omega = 0.0 t: 0.0195 t
  omega = 1.0 t: 0.2706 t
  omega = 2.0 t: 0.0461 t
  omega = 3.0 t: 0.1255 t
  omega = 4.0 t: 0.0637 t
smallest eigenvalue of this density: 9.623e-04 t
largest |G_imp - G| on fit grid: 0.0054 /t
double occupancy, CDMFT: 0.1072 per site
double occupancy, isolated dimer: 0.0732 per site
all tests passed
```
